# Level Crossing in Equal-Width Hard-Wall InAs and GaSb Layers: a numerical check

```python
"""Result under test: hard-wall InAs and GaSb layers of equal width d have
their first electron and first heavy-hole levels crossing at
    d0 = pi*hbar/sqrt(2*mu*overlap),  1/mu = 1/m_e + 1/m_h.
Energies are in eV from the InAs conduction edge, lengths in nm, masses in
free-electron masses. overlap = GaSb valence edge minus InAs conduction edge.
C = hbar^2/(2*m0) in eV nm^2. The signed gap is electron minus hole level.
Further sections size nonparabolicity, leakage, strain and thermal charge.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, eigh
from scipy.optimize import brentq, minimize_scalar

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
overlap, m_e, m_h = 0.15, 0.023, 0.40


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


# ---------- hard-wall model: formula against diagonalization ----------
def box_levels(mass, d, points=1000, count=2):
    """Lowest hard-wall levels from a finite-difference Hamiltonian."""
    h = d / (points + 1)
    t = C / mass / h**2
    return eigh_tridiagonal(np.full(points, 2 * t), np.full(points - 1, -t),
                            eigvals_only=True, select='i',
                            select_range=(0, count - 1))


def numeric_gap(d, hole=0, points=1000):
    electron = box_levels(m_e, d, points)[0]
    return electron - (overlap - box_levels(m_h, d, points)[hole])


mu = 1 / (1 / m_e + 1 / m_h)
d0 = np.pi * np.sqrt(C / (mu * overlap))
d0_numeric = brentq(numeric_gap, 5, 20)
d0_coarse = brentq(lambda d: numeric_gap(d, points=500), 5, 20)
assert abs(d0_numeric - d0) < 1e-4
assert abs(d0 - 10.7) < 0.05

electron_at_d0 = overlap * mu / m_e
hole_shift_at_d0 = overlap * mu / m_h
assert abs(box_levels(m_e, d0)[0] - electron_at_d0) < 1e-5
assert abs(box_levels(m_h, d0)[0] - hole_shift_at_d0) < 1e-5

scan = np.array([numeric_gap(d) for d in np.linspace(5, 20, 31)])
assert np.all(np.diff(scan) < 0) and scan[0] > 0 > scan[-1]


def gap(d):
    return overlap * ((d0 / d)**2 - 1)


for width in (9.0, 12.0):
    assert abs(gap(width) - numeric_gap(width)) < 1e-5
slope = -2 * overlap / d0
slope_numeric = (numeric_gap(d0 + 0.01) - numeric_gap(d0 - 0.01)) / 0.02
assert abs(slope - slope_numeric) < 1e-5

d_second = np.pi * np.sqrt(C * (1 / m_e + 4 / m_h) / overlap)
assert abs(d_second - brentq(lambda d: numeric_gap(d, 1), 5, 20)) < 1e-3
assert d_second > d0

print("HARD-WALL MODEL")
show("overlap", overlap, "eV", 2)
show("electron mass", m_e, "m0", 3)
show("heavy-hole mass", m_h, "m0", 2)
show("hbar^2/(2 m0)", C, "eV nm^2", 6)
show("reduced mass", mu, "m0", 5)
show("crossing width, formula", d0, "nm")
show("crossing width, diagonalization", d0_numeric, "nm")
print(f"mesh shift, 500 to 1000 points: {d0_numeric - d0_coarse:.1e} nm")
show("common level at crossing", electron_at_d0, "eV", 5)
show("hole confinement at crossing", hole_shift_at_d0, "eV", 5)
show("signed gap at 9 nm", gap(9.0), "eV")
show("signed gap at 12 nm", gap(12.0), "eV")
show("gap slope at crossing", slope, "eV/nm", 5)
show("gap change for +0.3 nm", 0.3 * slope, "eV", 5)
show("e1-hh2 crossing width", d_second, "nm", 3)

# ---------- nonparabolic electron, hard walls ----------
gap_inas, gap_gasb = 0.40, 0.80          # rough typical values
P = np.sqrt(gap_inas * C / m_e)          # two-band coupling, eV nm
k_test = np.pi / d0
band = np.linalg.eigvalsh([[0, P * k_test], [P * k_test, -gap_inas]])[1]
assert abs(band * (1 + band / gap_inas) - C * k_test**2 / m_e) < 1e-10


def nonparabolic_mismatch(d):
    energy = overlap - C / m_h * (np.pi / d)**2
    return C / m_e * (np.pi / d)**2 - energy * (1 + energy / gap_inas)


d_nonpar = brentq(nonparabolic_mismatch, 6, 15)

# ---------- heavy hole in a finite well ----------
hole_barrier = overlap + gap_inas


def finite_hole(d):
    """Confinement energy of the first hole level, equal masses."""
    def match(energy):
        k = np.sqrt(energy * m_h / C)
        kappa = np.sqrt((hole_barrier - energy) * m_h / C)
        return k * np.sin(k * d / 2) - kappa * np.cos(k * d / 2)
    return brentq(match, 1e-9, C / m_h * (np.pi / d)**2, xtol=1e-14)


points, side = 4000, 6.0
h = (d0 + 2 * side) / (points + 1)
z = h * np.arange(1, points + 1) - side - d0 / 2
t = C / m_h / h**2
well = np.where(np.abs(z) < d0 / 2, 0.0, hole_barrier)
hole_fd = eigh_tridiagonal(2 * t + well, np.full(points - 1, -t),
                           eigvals_only=True, select='i',
                           select_range=(0, 0))[0]
# the interface is located on the mesh only to within one spacing
assert abs(hole_fd / finite_hole(d0) - 1) < 3e-3
d_hole = brentq(lambda d: C / m_e * (np.pi / d)**2
                + finite_hole(d) - overlap, 6, 15)

# ---------- two-band superlattice electron with finite-well hole ----------
ec1, ev1 = 0.0, -gap_inas
ec2, ev2 = overlap + gap_gasb, overlap


def superlattice_match(d):
    """Even zone-centre matching, multiplied through to remove poles."""
    energy = ev2 - finite_hole(d)
    k1 = np.sqrt((energy - ec1) * (energy - ev1)) / P
    k2 = np.sqrt((energy - ec2) * (energy - ev2)) / P
    a, b = k1 * d / 2, k2 * d / 2
    return (k1 * np.sin(a) * np.cos(b) * (energy - ev2)
            + k2 * np.sin(b) * np.cos(a) * (energy - ev1))


d_full = brentq(superlattice_match, 5, 11)
level_full = ev2 - finite_hole(d_full)


def fourier_electron(d, n_max):
    """Even two-band state nearest the matched level, and its s weight."""
    def overlap_inas(m):
        return 0.5 * np.sinc(m / 2)
    n = np.arange(n_max + 1)
    diff, total = n[:, None] - n[None, :], n[:, None] + n[None, :]
    cosine = overlap_inas(diff) + overlap_inas(total)
    cosine[0, :] /= np.sqrt(2)
    cosine[:, 0] /= np.sqrt(2)
    sine = (overlap_inas(diff) - overlap_inas(total))[1:, 1:]
    size = 2 * n_max + 1
    H = np.zeros((size, size))
    H[:n_max + 1, :n_max + 1] = ec2 * np.eye(n_max + 1) + (ec1 - ec2) * cosine
    H[n_max + 1:, n_max + 1:] = ev2 * np.eye(n_max) + (ev1 - ev2) * sine
    for j in range(1, n_max + 1):
        H[j, n_max + j] = H[n_max + j, j] = P * j * np.pi / d
    values, vectors = eigh(H)
    best = np.argmin(np.abs(values - level_full))
    return values[best], np.sum(vectors[:n_max + 1, best]**2)


level_small, _ = fourier_electron(d_full, 100)
level_large, s_weight = fourier_electron(d_full, 200)
assert abs(level_large - level_full) < 1e-4
assert s_weight > 0.5
assert d_full < d_nonpar < d0 and d_hole < d0

print("NONPARABOLICITY AND LEAKAGE (rough gaps)")
show("InAs gap", gap_inas, "eV", 2)
show("GaSb gap", gap_gasb, "eV", 2)
show("two-band coupling P", P, "eV nm")
show("hole barrier", hole_barrier, "eV", 2)
show("crossing, nonparabolic electron only", d_nonpar, "nm", 2)
show("crossing, finite hole well only", d_hole, "nm", 2)
show("zone-centre crossing, two-band superlattice", d_full, "nm", 2)
show("common level there, matching", level_full, "eV", 5)
show("electron level there, Fourier", level_large, "eV", 5)
print(f"basis shift, 100 to 200 waves: {level_large - level_small:.1e} eV")
show("conduction-band weight of electron", s_weight, "(fraction)", 3)

# ---------- strain of InAs matched to GaSb ----------
a_inas, a_gasb = 0.6058, 0.6096          # rough lattice constants, nm
elastic_ratio, deformation = 0.54, -5.0  # C12/C11; eV, rough
strain = a_gasb / a_inas - 1
volume_strain = 2 * strain * (1 - elastic_ratio)
relaxed = minimize_scalar(lambda s: 0.5 * (2 + s**2)
                          + elastic_ratio * (1 + 2 * s)).x
assert abs(volume_strain - strain * (2 + relaxed)) < 1e-7
edge_shift = deformation * volume_strain
d_strain = brentq(lambda d: numeric_gap(d) + edge_shift, 5, 20)
assert abs(d_strain - d0 * np.sqrt(overlap / (overlap - edge_shift))) < 1e-3
assert d_strain < d0

print("STRAIN (rough constants)")
show("InAs lattice constant", a_inas, "nm")
show("GaSb lattice constant", a_gasb, "nm")
show("C12/C11 of InAs", elastic_ratio, "(ratio)", 2)
show("conduction deformation potential", deformation, "eV", 1)
show("in-plane strain of InAs", 100 * strain, "percent", 3)
show("InAs conduction-edge shift", edge_shift, "eV")
show("hard-wall crossing with strain", d_strain, "nm", 2)

# ---------- thermal charge at the hard-wall crossing ----------
permittivity = 15.0                      # rough relative value
states = 1 / (2 * np.pi * C)             # per eV nm^2 for unit mass, two spins


def thermal_charge(temperature):
    """Neutral sheet density (nm^-2) and mean layer energy shift (eV)."""
    kT = sc.k * temperature / sc.e
    x = brentq(lambda y: m_e * np.logaddexp(0, y)
               - m_h * np.logaddexp(0, -y), -20, 20)
    density = states * m_e * kT * np.logaddexp(0, x)
    direct = states * m_e * kT * quad(lambda u: 1 / (np.exp(u - x) + 1),
                                      0, 60)[0]
    assert abs(direct / density - 1) < 1e-7
    coulomb = sc.e / (sc.epsilon_0 * permittivity) * 1e9   # eV nm
    return kT, density, coulomb * density * d0 / 6, coulomb


kT, density, charge_shift, coulomb = thermal_charge(300.0)
_, density_cold, shift_cold, _ = thermal_charge(77.0)
# Uniform charge and plain layer means understate the shift. The hard-wall
# state densities, at the same sheet density, give a 300 K loss of about
# 0.020 eV and a crossing near 11.6 nm.
# Poisson equation from the InAs centre to the GaSb centre
cells = 4000
step = d0 / cells
rho = np.where(np.arange(cells) < cells // 2, -1.0, 1.0) * density / d0
field_edges = np.concatenate(([0.0], np.cumsum(rho) * step * coulomb))
field = 0.5 * (field_edges[1:] + field_edges[:-1])
potential = -np.cumsum(field) * step
poisson_shift = potential[cells // 2:].mean() - potential[:cells // 2].mean()
assert abs(poisson_shift / charge_shift - 1) < 2e-3
d_charge = brentq(lambda d: numeric_gap(d) + charge_shift, 5, 20)
assert d_charge > d0

print("TEMPERATURE AND CHARGE (one parabolic level per carrier)")
show("relative permittivity", permittivity, "(ratio)", 1)
show("thermal energy at 300 K", kT, "eV", 5)
show("width change worth kT at 300 K", kT / abs(slope), "nm", 2)
show("sheet density at 300 K", density * 1e14 / 1e11, "1e11 cm^-2", 2)
show("uniform-charge overlap loss at 300 K", charge_shift, "eV")
show("hard-wall crossing with uniform 300 K charge", d_charge, "nm", 2)
show("sheet density at 77 K", density_cold * 1e14 / 1e11, "1e11 cm^-2", 2)
show("uniform-charge overlap loss at 77 K", shift_cold, "eV")

print("finished without a failed check")
```

Running it gives:

```
HARD-WALL MODEL
overlap: 0.15 eV
electron mass: 0.023 m0
heavy-hole mass: 0.40 m0
hbar^2/(2 m0): 0.038100 eV nm^2
reduced mass: 0.02175 m0
crossing width, formula: 10.7360 nm
crossing width, diagonalization: 10.7360 nm
mesh shift, 500 to 1000 points: 1.3e-05 nm
common level at crossing: 0.14184 eV
hole confinement at crossing: 0.00816 eV
signed gap at 9 nm: 0.0634 eV
signed gap at 12 nm: -0.0299 eV
gap slope at crossing: -0.02794 eV/nm
gap change for +0.3 nm: -0.00838 eV
e1-hh2 crossing width: 11.579 nm
NONPARABOLICITY AND LEAKAGE (rough gaps)
InAs gap: 0.40 eV
GaSb gap: 0.80 eV
two-band coupling P: 0.8140 eV nm
hole barrier: 0.55 eV
crossing, nonparabolic electron only: 9.33 nm
crossing, finite hole well only: 10.70 nm
zone-centre crossing, two-band superlattice: 8.68 nm
common level there, matching: 0.13961 eV
electron level there, Fourier: 0.13961 eV
basis shift, 100 to 200 waves: -3.8e-08 eV
conduction-band weight of electron: 0.726 (fraction)
STRAIN (rough constants)
InAs lattice constant: 0.6058 nm
GaSb lattice constant: 0.6096 nm
C12/C11 of InAs: 0.54 (ratio)
conduction deformation potential: -5.0 eV
in-plane strain of InAs: 0.627 percent
InAs conduction-edge shift: -0.0289 eV
hard-wall crossing with strain: 9.83 nm
TEMPERATURE AND CHARGE (one parabolic level per carrier)
relative permittivity: 15.0 (ratio)
thermal energy at 300 K: 0.02585 eV
width change worth kT at 300 K: 0.93 nm
sheet density at 300 K: 5.34 1e11 cm^-2
uniform-charge overlap loss at 300 K: 0.0115 eV
hard-wall crossing with uniform 300 K charge: 11.17 nm
sheet density at 77 K: 1.37 1e11 cm^-2
uniform-charge overlap loss at 77 K: 0.0030 eV
finished without a failed check
```
